# The Ryabinkin–Kohut–Staroverov formula for the exchange-correlation potential

## Statement

If a wavefunction $\Psi$ and a Kohn–Sham (KS) determinant have the same density $n$, then wherever $n>0$

$$v_{\rm xc}=v_{\rm hole}+\bar\varepsilon_{\rm KS}-\bar\varepsilon_{\rm WF}+\frac{\tau_{\rm WF}}{n}-\frac{\tau_{\rm KS}}{n}.\tag{1}$$

**Premises.** Hartree atomic units are used. An even number $N$ of electrons with Coulomb repulsion move in a local, spin-independent potential $v$, and $h=-\tfrac12\nabla^2+v$. The real, normalised $\Psi$ is either an eigenstate of the Hamiltonian $H$ or a closed-shell Hartree–Fock (HF) solution. Its density is assumed to be reproduced by double occupation of the $N/2$ lowest real, orthonormal solutions of

$$(h+v_{\rm H}+v_{\rm xc})\psi_i=\varepsilon_i^{\rm KS}\psi_i,\qquad v_{\rm H}(\mathbf r)=\int\frac{n(\mathbf r_2)}{|\mathbf r-\mathbf r_2|}\,d\mathbf r_2.\tag{2}$$

Wavefunction and orbitals are twice differentiable almost everywhere, and the positions of nuclei are excluded.

**Definitions.** Let $X$ and $X'$ collect all spins and the positions not shown. The spin-summed density matrices are

$$\gamma(\mathbf r,\mathbf r')=N\int\Psi(\mathbf r,X)\Psi(\mathbf r',X)\,dX,$$

$$\Gamma(\mathbf r,\mathbf r';\mathbf r_2)=N(N-1)\int\Psi(\mathbf r,\mathbf r_2,X')\Psi(\mathbf r',\mathbf r_2,X')\,dX'.$$

The density is $n(\mathbf r)=\gamma(\mathbf r,\mathbf r)$. The exchange-correlation hole $n_{\rm xc}$ and its potential are defined by

$$\Gamma(\mathbf r,\mathbf r;\mathbf r_2)=n(\mathbf r)\,[n(\mathbf r_2)+n_{\rm xc}(\mathbf r,\mathbf r_2)],\qquad v_{\rm hole}(\mathbf r)=\int\frac{n_{\rm xc}(\mathbf r,\mathbf r_2)}{|\mathbf r-\mathbf r_2|}\,d\mathbf r_2.$$

The generalised Fock kernel, taken to be square-integrable, is

$$F(\mathbf r,\mathbf r')=h_{\mathbf r}\,\gamma(\mathbf r,\mathbf r')+\int\frac{\Gamma(\mathbf r,\mathbf r';\mathbf r_2)}{|\mathbf r-\mathbf r_2|}\,d\mathbf r_2.\tag{3}$$

The average local energies and the kinetic energy densities are

$$\bar\varepsilon_{\rm WF}=\frac{F(\mathbf r,\mathbf r)}{n},\qquad \bar\varepsilon_{\rm KS}=\frac2n\sum_i\varepsilon_i^{\rm KS}\psi_i^2,$$

$$\tau_{\rm WF}=\tfrac12\nabla\cdot\nabla'\gamma\big|_{\mathbf r'=\mathbf r},\qquad \tau_{\rm KS}=\sum_i|\nabla\psi_i|^2.$$

Sums over $i$ run over the occupied spatial orbitals.

## Problem 1. The generalised Fock problem

Show that $F$ is symmetric, so that it has real eigenvalues $\lambda_j$ and orthonormal eigenfunctions $g_j$, with

$$\bar\varepsilon_{\rm WF}=\frac1n\sum_j\lambda_jg_j^2.$$

Show that for HF orbitals $\phi_i$ with energies $\varepsilon_i$

$$\bar\varepsilon_{\rm WF}=\frac2n\sum_i\varepsilon_i\phi_i^2,\qquad n_{\rm xc}=-\frac{\gamma(\mathbf r,\mathbf r_2)^2}{2n(\mathbf r)}.\tag{4}$$

**Solution.** For an eigenstate of energy $E$, split the Hamiltonian as

$$H=h_1+\sum_{j\ge2}\frac1{r_{1j}}+H_{N-1},$$

where $H_{N-1}$ acts on electrons $2$ to $N$. Multiply $H\Psi=E\Psi$, taken at $(\mathbf r,X)$, by $N\Psi(\mathbf r',X)$ and integrate over $X$. By antisymmetry the $N-1$ repulsion terms contribute equally, and together they give the integral in (3). Hence

$$F(\mathbf r,\mathbf r')=N\int\Psi(\mathbf r',X)\,(E-H_{N-1})\,\Psi(\mathbf r,X)\,dX.$$

This is symmetric because $H_{N-1}$ is real and Hermitian. The spectral theorem gives $F=\sum_j\lambda_jg_j(\mathbf r)g_j(\mathbf r')$. The series is assumed to converge on the diagonal, where it equals $n\bar\varepsilon_{\rm WF}$.

For a closed-shell determinant, $\gamma=2\sum_i\phi_i(\mathbf r)\phi_i(\mathbf r')$ and

$$\Gamma(\mathbf r,\mathbf r';\mathbf r_2)=\gamma(\mathbf r,\mathbf r')\,n(\mathbf r_2)-\tfrac12\gamma(\mathbf r,\mathbf r_2)\,\gamma(\mathbf r_2,\mathbf r').$$

Setting $\mathbf r'=\mathbf r$ gives the hole in (4). Insertion in (3) gives $F=\hat f_{\mathbf r}\gamma$ with the Fock operator $\hat f=h+v_{\rm H}-\hat K$, where $\hat K$ has the kernel $\gamma(\mathbf r,\mathbf r_2)/(2|\mathbf r-\mathbf r_2|)$. The HF equations $\hat f\phi_i=\varepsilon_i\phi_i$ then yield

$$F=2\sum_i\varepsilon_i\,\phi_i(\mathbf r)\phi_i(\mathbf r').$$

This kernel is symmetric, with $\lambda_i=2\varepsilon_i$. Its diagonal gives the first part of (4), in which each orbital energy is weighted by that orbital's share of the density.

## Problem 2. Local energy balance of the wavefunction

Show that

$$\frac{\tau_{\rm WF}}n-\frac{\nabla^2n}{4n}+v+v_{\rm H}+v_{\rm hole}=\bar\varepsilon_{\rm WF}.\tag{5}$$

**Solution.** The chain rule gives $\nabla^2n=(\nabla+\nabla')^2\gamma$ at $\mathbf r'=\mathbf r$. Since $\gamma$ is symmetric, $\nabla^2\gamma$ and $\nabla'^2\gamma$ coincide there, so $\nabla^2n=2\nabla^2\gamma+4\tau_{\rm WF}$. Therefore

$$-\tfrac12\nabla^2\gamma\big|_{\mathbf r'=\mathbf r}=\tau_{\rm WF}-\tfrac14\nabla^2n.\tag{6}$$

On the diagonal of (3), the external potential contributes $nv$. By the definition of the hole, the integral contributes $n(v_{\rm H}+v_{\rm hole})$. Adding these to (6) and dividing by $n$ gives (5).

## Problem 3. Kohn–Sham balance and subtraction

Derive the KS counterpart of (5), prove (1), and show that (1) leaves an additive constant free.

**Solution.** Multiply (2) by $2\psi_i$ and sum over $i$. Identity (6) rests on the symmetry of the density matrix, so it also holds for $2\sum_i\psi_i(\mathbf r)\psi_i(\mathbf r')$, with $\tau_{\rm KS}$ in place of $\tau_{\rm WF}$. Division by $n$ gives

$$\frac{\tau_{\rm KS}}n-\frac{\nabla^2n}{4n}+v+v_{\rm H}+v_{\rm xc}=\bar\varepsilon_{\rm KS}.\tag{7}$$

Because the densities are equal, the terms $\nabla^2n/(4n)$, $v$ and $v_{\rm H}$ are the same in (5) and (7). Subtracting (5) from (7) leaves

$$\frac{\tau_{\rm KS}-\tau_{\rm WF}}n+v_{\rm xc}-v_{\rm hole}=\bar\varepsilon_{\rm KS}-\bar\varepsilon_{\rm WF},$$

which is (1).

A constant added to $v_{\rm xc}$ leaves the orbitals unchanged and shifts every $\varepsilon_i^{\rm KS}$ by that constant. The weights $2\psi_i^2/n$ sum to one, so $\bar\varepsilon_{\rm KS}$ shifts equally and (1) remains satisfied. For HF input the constant is fixed here by equating the highest occupied KS and HF orbital energies.

## Problem 4. Two doubly occupied s shells

For a $1s^22s^2$ atom write $\phi_a=u_a/(\sqrt{4\pi}\,r)$ and $\psi_a=w_a/(\sqrt{4\pi}\,r)$, with $a=1,2$. Equal densities mean

$$u_1^2+u_2^2=w_1^2+w_2^2=\rho=2\pi r^2n.$$

Two angles $\theta(r)$ and $\chi(r)$ therefore describe the orbitals:

$$(u_1,u_2)=\sqrt\rho\,(\cos\theta,\sin\theta),\qquad (w_1,w_2)=\sqrt\rho\,(\cos\chi,\sin\chi).$$

Let $\Delta=\varepsilon_2-\varepsilon_1$ and $\Delta_{\rm KS}=\varepsilon_2^{\rm KS}-\varepsilon_1^{\rm KS}$, and let primes now denote $d/dr$. Show that $v_{\rm xc}=v_{\rm hole}+v_\varepsilon+v_\tau$, where

$$v_\varepsilon=\Delta\cos^2\theta-\Delta_{\rm KS}\cos^2\chi,\qquad v_\tau=\tfrac12(\theta'^2-\chi'^2),\tag{8}$$

$$v_{\rm hole}=-\frac1\rho\sum_{a,b}u_au_bY_{ab},\qquad Y_{ab}(r)=\int_0^\infty\frac{u_a(s)u_b(s)}{\max(r,s)}\,ds.\tag{9}$$

Show also that $\chi$ and $\Delta_{\rm KS}$ obey

$$(\rho\chi')'=-\Delta_{\rm KS}\,\rho\sin2\chi,\qquad \int_0^\infty\rho\cos2\chi\,dr=0.\tag{10}$$

**Solution.** The angular average of $1/|\mathbf r-\mathbf r_2|$ is $1/\max(r,r_2)$, so the hole in (4) gives (9). The average local energies are

$$\bar\varepsilon_{\rm WF}=\varepsilon_2-\Delta\cos^2\theta,\qquad \bar\varepsilon_{\rm KS}=\varepsilon_2^{\rm KS}-\Delta_{\rm KS}\cos^2\chi.$$

With $\varepsilon_2^{\rm KS}=\varepsilon_2$, their difference is $v_\varepsilon$.

In the squared gradients of $\phi_1=\sqrt{n/2}\cos\theta$ and $\phi_2=\sqrt{n/2}\sin\theta$ the cross terms cancel on summation, leaving

$$\tau_{\rm WF}=\frac{n'^2}{8n}+\frac n2\,\theta'^2.$$

The same expression with $\chi$ gives $\tau_{\rm KS}$. The first term drops out of the difference, which proves (8).

The radial KS equations are $-\tfrac12w_a''+v_sw_a=\varepsilon_a^{\rm KS}w_a$, with $v_s=v+v_{\rm H}+v_{\rm xc}$. Multiplying each by the other orbital and subtracting eliminates $v_s$:

$$(w_1w_2'-w_2w_1')'=-2\Delta_{\rm KS}\,w_1w_2.$$

Since $w_1w_2'-w_2w_1'=\rho\chi'$ and $2w_1w_2=\rho\sin2\chi$, this is the differential equation in (10). The quantity $\rho\chi'$ vanishes at the origin and at infinity, so integrating the equation shows that the orbitals are orthogonal. The integral condition in (10) makes their norms equal, and $\int\rho\,dr=2$ then makes each norm one.

Suppose that $\cos\theta$, $\cos\chi$, $\theta'$ and $\chi'$ vanish faster than $1/r$ at large $r$. Then (8) and (9) give $v_{\rm xc}\sim-Y_{22}\sim-1/r$.

## Problem 5. Relation to the exchange-only potential

Let $\Phi_n$ be the KS determinant of density $n$ and $E_{\rm x}[n]$ its exchange energy. The exchange-only potential is $v_{\rm x}=\delta E_{\rm x}/\delta n$. With $\hat T$ the kinetic energy and $\hat W$ the electron repulsion, define

$$G[n]=\min_{\Phi\to n}\langle\Phi|\hat T+\hat W|\Phi\rangle-\langle\Phi_n|\hat T+\hat W|\Phi_n\rangle,$$

where the minimum runs over closed-shell determinants of density $n$. Assume that the functional derivatives exist.

(a) Show that for the lowest HF solution (1) gives $v_{\rm x}+\delta G/\delta n$, up to a constant.

(b) For an atom, $v=-Z/r$, prove the virial relation

$$-\int n\,\mathbf r\cdot\nabla v_{\rm xc}\,d\mathbf r=E_{\rm x}^{\rm HF}+2(T_{\rm HF}-T_s).\tag{11}$$

Here $E_{\rm x}^{\rm HF}=\tfrac12\int nv_{\rm hole}\,d\mathbf r$, and $T_{\rm HF}$ and $T_s$ are the HF and KS kinetic energies.

**Solution.** (a) Write $E_{\rm ne}=\int nv\,d\mathbf r$ and $E_{\rm H}=\tfrac12\int nv_{\rm H}\,d\mathbf r$. Minimising first at fixed density and then over densities shows that the HF density minimises $T_s+E_{\rm ne}+E_{\rm H}+E_{\rm x}+G$. Its Euler equation is

$$\frac{\delta T_s}{\delta n}+v+v_{\rm H}+v_{\rm x}+\frac{\delta G}{\delta n}=\text{const}.$$

The KS system of the same density obeys $\delta T_s/\delta n+v_s=\text{const}$, and comparison proves the claim. Using (1) with HF input for $v_{\rm x}$ is thus the approximation of dropping $\delta G/\delta n$.

(b) The virial theorem for the KS orbitals reads $2T_s=\int n\,\mathbf r\cdot\nabla v_s\,d\mathbf r$. The Coulomb interaction is homogeneous of degree $-1$, so $v$ and $v_{\rm H}$ contribute $-E_{\rm ne}$ and $-E_{\rm H}$ to this integral. The HF energy is stationary under uniform scaling of the orbitals, which gives

$$2T_{\rm HF}+E_{\rm ne}+E_{\rm H}+E_{\rm x}^{\rm HF}=0.$$

Eliminating $E_{\rm ne}+E_{\rm H}$ between the two relations gives (11).

## Problem 6. The beryllium atom

Approximate the exchange-only potential of Be, with nuclear charge $Z$ = 4, from its HF determinant, and check the result against (11). Use the model basis

$$u_a=r\sum_{k=0}^5c_{ak}\,e^{-\zeta_kr},\qquad \zeta_k=\zeta_0\beta^k,$$

with the assumed parameters $\zeta_0$ = 0.75 bohr⁻¹ and $\beta$ = 1.65.

**Solution.** *HF orbitals.* With $p_{kl}=\zeta_k+\zeta_l$, the overlap and one-electron matrices are

$$S_{kl}=\frac2{p_{kl}^3},\qquad h_{kl}=\frac{\zeta_k\zeta_l}{p_{kl}^3}-\frac Z{p_{kl}^2}.$$

A radial charge $r^2e^{-pr}$ has the potential

$$y(p,r)=\frac{2-(2+pr)e^{-pr}}{p^3r},$$

so that $Y_{ab}=\sum_{k,l}c_{ak}c_{bl}\,y(p_{kl},r)$. Two such charges have the repulsion energy

$$I(p,q)=\int_0^\infty r^2e^{-pr}y(q,r)\,dr=\frac{2(p^2+3pq+q^2)}{p^2q^2(p+q)^3}.$$

The Fock matrix is therefore

$$f_{kl}=h_{kl}+\sum_{a,\mu,\nu}c_{a\mu}c_{a\nu}\,[\,2I(p_{kl},p_{\mu\nu})-I(p_{k\nu},p_{\mu l})\,].$$

Iterating $fc_a=\varepsilon_aSc_a$ to self-consistency gives $\varepsilon_1$ = -4.732 hartree and $\varepsilon_2$ = -0.309 hartree. The total energy is $\sum_ac_a^{\mathsf T}(h+f)c_a$ = -14.573 hartree. These orbitals fix $\rho$, $\theta$ and $v_{\rm hole}$.

*KS orbitals.* Take the assumed expansion

$$\chi=\theta+\sum_{m=0}^{11}d_mb_m(r),$$

where $b_m$ is the Chebyshev polynomial of degree $m$ in the variable $2e^{-r}-1$. The density equals the HF density for any coefficients $d_m$. Multiplying the differential equation in (10) by $b_m$ and integrating by parts gives

$$\int_0^\infty\rho\,\chi'\,b_m'\,dr=\Delta_{\rm KS}\int_0^\infty\rho\,b_m\sin2\chi\,dr.$$

With the integral condition in (10), these are thirteen equations for the twelve $d_m$ and $\Delta_{\rm KS}$. The integrals are evaluated by the midpoint rule in $\ln r$, on an assumed grid of 60 points between 0.001 and 20 bohr.

A Newton-type iteration starts from $d_m=0$ and the HF gap $\Delta$ = 4.423 hartree. It converges to $\Delta_{\rm KS}$ = 3.82 hartree. Hence $\varepsilon_1^{\rm KS}=\varepsilon_2-\Delta_{\rm KS}$ = -4.13 hartree, which lies 0.61 hartree above the HF value.

*Potential.* Equations (8) and (9) give the following values in hartree. They belong to the model defined by the two finite expansions.

| $r$ (bohr) | $v_{\rm hole}$ | $v_\varepsilon$ | $v_\tau$ | $v_{\rm xc}$ |
|---|---|---|---|---|
| 0.1 | -3.479 | 0.599 | 0 | -2.880 |
| 0.5 | -1.855 | 0.603 | -0.018 | -1.269 |
| 0.8 | -1.151 | 0.560 | 0.034 | -0.557 |
| 1 | -0.746 | 0.330 | 0.078 | -0.339 |
| 1.3 | -0.473 | 0.038 | 0.012 | -0.422 |
| 2 | -0.391 | -0.001 | -0.001 | -0.394 |
| 6 | -0.166 | 0 | 0 | -0.166 |

*Virial check.* The right side of (11) consists of $E_{\rm x}^{\rm HF}=\int\rho\,v_{\rm hole}\,dr$ = -2.667 hartree and twice $T_{\rm HF}-T_s=2\int\rho\,v_\tau\,dr$ = 0.0006 hartree. It totals -2.666 hartree.

After integration by parts the left side is $2\int v_{\rm xc}\,(r\rho)'\,dr$, which evaluates to -2.667 hartree. The two sides agree within two per cent. With $v_{\rm hole}$ in place of $v_{\rm xc}$ the left side is -3.007 hartree, which misses the right side by more than five per cent.

*Result.* The last column of the table is the model's approximation to the exchange-only potential of Be. In the core, at 0.1 bohr, the orbital-energy term is the larger of the two corrections and raises the potential above $v_{\rm hole}$ by 0.60 hartree. At 6 bohr both corrections are below a hundredth of a hartree in magnitude, and $r\,v_{\rm xc}$ = -0.999, within two per cent of the limit $-1$ derived in Problem 4.